How harmonic terminations change ion energies at fixed fundamental radiofrequency power

**Q:** I keep the 13.56 MHz power at my electrode at 30 W and change only a harmonic trap in the matching network. The generator supplies no harmonics. How can the ions notice?

**A:** The sheath makes the harmonics, and the network decides what currents they drive. Take one dominant sheath at the powered electrode, of area A, with uniform ion density n. Electrons fill the plasma down to a moving edge at distance s from the electrode. The uncovered ion charge is Q = enAs. By Gauss's law the field towards the electrode, at distance x from it, is en(s − x)/ε0. Integrating from x = 0 to s gives the plasma potential minus the electrode potential:

V = ens²/(2ε0) = Q²/(2K), K = enε0A².

Let the charge oscillate at one frequency, Q = Q0 + q1 cos θ, with θ = ωt. Since cos²θ = (1 + cos 2θ)/2,

Q² = Q0² + q1²/2 + 2Q0q1 cos θ + (q1²/2) cos 2θ.

Dividing by 2K gives voltage amplitudes V1 = Q0q1/K and V2 = q1²/(4K), so V2/V1 = q1/(4Q0). For the argon example below, with harmonic currents blocked, this is 0.206; the full periodic solution gives 0.207.

**Q:** That is a harmonic voltage. When does it become a current?

**A:** When the network offers a path. Count current I as positive from plasma to electrode, and use peak phasors with time factor exp(jkωt). Let Z_k be the network impedance seen by the electrode at harmonic k, and let R_p be an effective resistance for electron heating in the plasma. With the far side of the plasma grounded, the electrode potential is −R_p I_k − V_k. For k ≥ 2 the network is passive, so this potential also equals Z_k I_k. Hence

V_k + (R_p + Z_k)I_k = 0, k ≥ 2.

Now add a second-harmonic charge, Re(q2 exp(2jθ)), and drop higher harmonics. The second-harmonic phasor of Q² is q1²/2 + 2Q0q2, so V2 = (q1²/4 + Q0q2)/K. Neglecting electron and ion conduction at this frequency, I2 = 2jωq2. The loop equation becomes

q1²/4 + Q0q2 + 2jωK(R_p + Z_2)q2 = 0,

q2 = −(q1²/4)/[Q0 + 2jωK(R_p + Z_2)].

Write Z_2 = R_2 + jX_2. The real part of the denominator is Q0 − 2ωKX_2. A short therefore gives a negative Re q2. An inductive reactance above Q0/(2ωK), the sheath's own capacitive reactance at 2ω, gives a positive one. Here Q0 is the mean charge with the harmonic current flowing, which can differ from its blocked value.

**Q:** Why should the sign matter? A second harmonic has zero mean.

**A:** Its mean is zero, but it moves the minimum of the charge, and the minimum is tied to the electron current. A blocking capacitor forbids direct current, so electrons must cancel the ion current I_i over each period. They can do so when the sheath nearly collapses. With electron temperature Te in volts, continuity reads

I = dQ/dt + I_i − I_e, I_e = I_e0 exp(−V/Te).

Put θ = π + δ and neglect the small Im q2. Using cos δ ≈ 1 − δ²/2 and cos 2δ ≈ 1 − 2δ²,

Q ≈ Q_f + cδ²/2,

Q_f = Q0 − q1 + Re q2, c = q1 − 4 Re q2.

Rearranging the floor charge Q_f gives

Q0 = Q_f + q1 − Re q2.

To find Q_f, keep the δ² term in the voltage: V ≈ V_f + Q_f cδ²/(2K), where V_f = Q_f²/(2K). The average electron current is then a Gaussian integral:

I_i/I_e0 = exp(−V_f/Te) (1/2π) ∫ exp[−Q_f cδ²/(2KTe)] dδ

= exp(−V_f/Te) [KTe/(2πQ_f c)]^½.

The mean of Q² gives the mean sheath voltage:

⟨V⟩ = (Q0² + q1²/2 + |q2|²/2)/(2K).

A negative Re q2 deepens the charge minimum, so Q0 must rise to keep the electron balance, and ⟨V⟩ rises with it. A positive Re q2 does the reverse. This expansion needs c > 0; it fails as Re q2 approaches q1/4, where the minimum flattens and then splits.

**Q:** Put numbers in, first with my fundamental current unchanged.

**A:** Take an argon etcher with a 200 mm electrode, n = 5×10⁹ cm⁻³, Te = 3 eV and R_p = 2 Ω. The harmonic path is a series trap with 20 pF and 2 Ω. An inductor of 1.72 μH makes X_2 = 0, the "short"; 2.31 μH makes X_2 = 100 Ω. The inductor also changes the higher harmonic impedances, which the full solution includes. The reference blocks all harmonic currents.

At I1 = 3.631 A the blocked sheath has a reactance of 43.5 Ω at 2ω, and Q0/q1 = 1/(4 × 0.2055) = 1.217. Because Q0/(2ωK) = 43.5 Ω and ωq1 ≈ I1,

q1²/(2K) ≈ 3.631 × 43.5/1.217 = 130 V,

⟨V⟩ ≈ 130 × (1.217² + 0.5) = 257 V.

The full solution gives 256 V. For the short it gives Re q2/q1 = −0.175. With the floor unchanged, Q0/q1 = 1.39 and the estimate is 130 × (1.39² + 0.5 + 0.015) = 318 V, against 311 V in full.

For the inductive trap Re q2/q1 = 0.152. The same estimate gives 214 V, against 220 V in full. Here c/q1 has fallen to 0.39, so the sheath stays near collapse for longer and the floor equation demands a higher Q_f. Raising Q_f/q1 from 0.22 to about 0.24 brings the estimate to about 220 V.

**Q:** Does the two-harmonic formula get the phase of q2 right as well?

**A:** Only roughly at these parameters. With q1 real, as defined above, it gives Im q2/q1 ≈ +0.015 for the short and +0.0095 for the inductive trap, while the full values are +0.0095 and −0.013. If the phase is instead fixed by the fundamental current, −I1 sin θ, the full values read −0.003 and −0.002, because conduction rotates q1 by about 2I_i/I1 = 0.037 rad. The formula omits electron and ion conduction and the higher harmonic currents. In a test at 3.6 A, conduction was cut to 5% and only second-harmonic current was allowed. For X_2 = 0 and 150 Ω, the complex q2 then agreed within 3% of its magnitude, and ⟨V⟩ within 2%. Conduction causes most of the difference. With q1 real, restoring it alone lowers Im q2/q1 from +0.014 to +0.010 for X_2 = 0 and from +0.002 to −0.018 for 150 Ω. Restoring only the higher harmonic currents changes it by less than 0.001.

**Q:** Could the electron pulses, rather than the curved charge–voltage law, cause the voltage shifts?

**A:** A control separates them. Replace V ∝ Q² by V ∝ Q, with the same largest charge and voltage as the blocked case, and keep the electron pulses. At fixed current the short then shifts ⟨V⟩ by +1.3 V instead of +55 V, and the inductive trap by −2.0 V instead of −36 V. The nonlinear capacitance causes most of the effect.

**Q:** But I hold power, not current.

**A:** Then we need the power balance. The power entering the discharge at the fundamental is

P1 = ½Re[(R_p I1 + V1)I1*].

Since I has no mean, ⟨VI⟩ is the sum over k ≥ 1 of ½Re(V_k I_k*). Continuity also gives

⟨VI⟩ = ⟨V dQ/dt⟩ + I_i⟨V⟩ − ⟨VI_e⟩.

The first term vanishes over a period because V dQ = d[Q³/(6K)]. For k ≥ 2 the loop equation gives ½Re(V_k I_k*) = −½(R_p + Re Z_k)|I_k|². Solving for the fundamental term and adding ½R_p|I1|²,

P1 = ½R_p Σ_{k≥1}|I_k|² + I_i⟨V⟩ − ⟨VI_e⟩ + ½Σ_{k≥2} Re Z_k |I_k|².

The terms are electron heating, ion acceleration, energy returned by electrons climbing the sheath potential, and harmonic loss in the network. All of it enters at the fundamental.

At fixed current the short would draw 37.1 W. Restoring 30 W lowers I1 to 3.247 A, and the balance is 11.86 + 17.35 − 0.51 + 1.31 = 30.0 W. The inductive trap needs 3.643 A, with 14.44 + 15.00 − 0.62 + 1.17 = 30.0 W. The mean voltages become 256 V blocked, 256 V shorted and 221 V inductive.

**Q:** So the short does nothing to the mean?

**A:** At this fixed density, almost nothing. Its electron heating is 1.32 W below the blocked value, nearly the 1.31 W lost in the network, so the ion power is left unchanged. This depends on the chosen trap resistance rather than on the ion share of the power. If ion and electron conduction are scaled so that ions take anywhere from 4% to 81% of the power, the short's shift stays within about 0.5%. A trap resistance of 0.2 Ω instead gives +3.6%, and 5 Ω gives −5.5%.

Two limits show what fixed power permits. If ion acceleration takes nearly all the power, ⟨V⟩ ≈ P1/I_i for every termination at fixed density, and the mean cannot move. If ½R_p|I1|² dominates, fixed power means nearly fixed current, and the fixed-current shifts survive, provided the harmonic currents dissipate little in the plasma as well as in the network. As a fraction of P1, that dissipation must be much smaller than the fractional voltage shift. The short does not meet this condition: at fixed current |I2/I1| ≈ 2 × 0.175 = 0.35, so second-harmonic heating in R_p is already 12% of the fundamental heating, against a voltage shift of 21%. The trap's 2 Ω dissipates as much again, so in this limit essentially all of the shift is lost. The inductive trap fails the condition too, but there the harmonic dissipation lowers I1 and deepens the shift, from −14% at fixed current to about −22%. In the blocked example ions take 17.4 of 30 W. For the inductive trap the ion power saved nearly pays for the harmonic dissipation, so I1 barely changes and the shift stays near −14%.

**Q:** What happens to the energy spectrum itself?

**A:** Ions enter at the Bohm speed, with energy eTe/2. If they cross in many periods, the oscillating field averages out at leading order and their mean energy is e⟨V⟩ + eTe/2. The spread comes from the oscillation at arrival. The electrode field is Q/(ε0A), so an ion of mass M has an oscillating velocity

u = [e/(Mε0A)] ∫(Q − Q0)dt.

With mean arrival speed (2e⟨V⟩/M)^½, the energy width is M times that speed times the peak-to-peak u. In eV,

ΔW = (2e⟨V⟩/M)^½ × peak-to-peak[∫(Q − Q0)dt]/(ε0A).

Integration halves the second harmonic relative to the first. If q2 is real, its integral varies as sin 2θ and vanishes at the extremes of sin θ, so to first order the width follows I1⟨V⟩^½.

Computed argon trajectories, taking 5 to 6 periods, give these edges at 30 W:

Blocked: 195 and 325 eV.
Short: 199 and 317 eV.
Inductive: 164 and 288 eV.

The short leaves the mean alone but narrows the spectrum from 131 to 118 eV, a ratio of 0.90; the current ratio is 0.89. The inductive trap moves the whole spectrum down, and the fraction of ions above 280 eV falls from about 43% to 16%. The width formula lies 3 to 4% below the argon trajectories. For an artificial ion 16 times heavier, which crosses more slowly, the largest discrepancy is 0.8% of the formula value.

**Q:** My trap also changes the impedance at the fundamental. Does that spoil the comparison?

**A:** Not if the source is readjusted. The periodic equations contain I1 and the Z_k for k ≥ 2, but no other property of the network. As a test, an actual source-and-trap circuit was integrated in time, with the source raised gradually from zero. For both traps it reached the same mean voltage and second-harmonic current within 2 parts in 10⁷. Near resonance, however, the equations can have more than one periodic state at the same I1, and history can then matter. The sheath reactance grows with Q0, so a large harmonic current can hold the sheath near resonance with the trap. The inductive results here are for the low-voltage state, which the circuit reached when its source was raised from zero.

**Q:** How far would you trust this for my reactor?

**A:** For the mechanism, and for the order of magnitude of the inductive shift only if the total reactance seen by the electrode at 2ω exceeds the real sheath reactance by a similar factor. The density, temperature and power are rough typical values for a low-density argon etcher; R_p and the trap are chosen, and perfect blocking is an idealization. Stray capacitance from the electrode to ground is part of Z_k. A stray 100 pF, −59 Ω at 2ω, in parallel with the 100 Ω trap makes the total about −140 Ω, which is capacitive. The mean voltages at 30 W are then 267, 260 and 261 V without the trap, with the short and with the inductive trap. One weak assumption is uniform ion density, because ions thin out as they accelerate. A charge–voltage exponent of 1.5, estimated from a Child-law profile, gives 255, 261 and 237 V for blocked, short and inductive at 30 W. The inductive shift is about halved. That estimate keeps the charge of the uniform sheath. A self-consistent depleted sheath at the same edge density and 256 V needs only about 1.5 A and has about 95 Ω at 2ω, so a 100 Ω trap would sit near resonance. With R_p raised to 12 Ω to keep 30 W, a trap of 219 Ω, the same multiple of the sheath reactance, gives 234 V against 256 V blocked.

Density feedback enlarges the inductive shift instead. If density follows electron heating at fixed R_p, the short lowers n by about 10% and gives 281 V, while the inductive trap raises n by 8% and gives 211 V, against 256 V blocked. The short is then no longer neutral.

At 5 mTorr, with a rough cross-section of 10⁻¹⁴ cm², about 28% of ions would collide within the mean sheath width of 2.1 mm, about 45% within the largest width of 3.75 mm that the model's ions actually cross, and nearly half within the roughly 4 mm of a Child-law sheath at the same voltage and edge density. Collisions add slower ions, so the spectra above describe only the collisionless case. At equal charge, a grounded sheath of four times the area and equal density would have 1/16, about 6%, of the powered sheath's voltage, since K varies as A². This applies to the harmonic term q1²/(4K), but not to the mean voltage, because the floor voltage V_f set by the electron balance does not shrink in that proportion. Electron inertia in 5 cm of plasma adds 1.9 Ω at 2ω, small beside 43.5 Ω. These estimates were made separately; their combined effect was not computed.

Numbers as computed

```
Frequency 13.56 MHz; electrode area 314.2 cm2
Ion density 5.0e+09 cm-3; Te 3.0 eV; P1 30.0 W
Plasma resistance 2.0 ohm; trap resistance 2.0 ohm
Trap capacitance 20.0 pF
short: X2 0 ohm, trap L 1.722 uH
inductive: X2 100 ohm, trap L 2.309 uH
Ion current 67.7 mA
Electron saturation current 7.29 A
Blocked: mean sheath width 2.06 mm
Blocked: sheath reactance at 2f 43.5 ohm
Blocked: V2/V1 0.2070, formula 0.2055
FIXED CURRENT, I1 = 3.631 A
blocked: mean V 256.3 V, reduced theory 260.8 V, P1 30.00 W
short: mean V 311.0 V, reduced theory 319.2 V, P1 37.14 W
inductive: mean V 220.4 V, reduced theory 223.7 V, P1 29.81 W
short: q2/q1 real -0.175, imaginary -0.003
short: linear-sheath control shift 1.28 V
inductive: q2/q1 real 0.152, imaginary -0.002
inductive: linear-sheath control shift -1.99 V
FIXED FUNDAMENTAL POWER
blocked: I1 3.631 A, I2 0.000 A, mean V 256.3 V
blocked: heating 13.18 W, ions 17.36 W, network 0.00 W, electron return 0.55 W
blocked: ion edges 194.7 and 325.3 eV, mean 263.2 eV
blocked: width 130.6 eV, many-period formula 126.1 eV, transit 5.89 periods
blocked: ions above 280 eV 43.0 percent
short: I1 3.247 A, I2 1.142 A, mean V 256.1 V
short: heating 11.86 W, ions 17.35 W, network 1.31 W, electron return 0.51 W
short: ion edges 198.5 and 316.7 eV, mean 263.3 eV
short: width 118.1 eV, many-period formula 114.7 eV, transit 5.02 periods
short: ions above 280 eV 43.0 percent
inductive: I1 3.643 A, I2 1.082 A, mean V 221.4 V
inductive: heating 14.44 W, ions 15.00 W, network 1.17 W, electron return 0.62 W
inductive: ion edges 164.1 and 287.9 eV, mean 227.6 eV
inductive: width 123.8 eV, many-period formula 118.7 eV, transit 6.33 periods
inductive: ions above 280 eV 16.4 percent
Largest circuit-test difference 1.7e-07 (relative)
Heavy-ion width error 0.77 percent
SIZE OF NEGLECTED EFFECTS
short, density feedback: n ratio 0.905, mean V 280.5 V
inductive, density feedback: n ratio 1.082, mean V 210.8 V
Child-profile charge exponent 1.497
blocked, Child-profile exponent: mean V 255.0 V
short, Child-profile exponent: mean V 261.0 V
inductive, Child-profile exponent: mean V 237.1 V
Ion free path at 5 mTorr, 300 K, 1e-14 cm2: 6.21 mm
Ions colliding over mean sheath width 28.2 percent
Ground/powered sheath voltage, area ratio 4: 6.25 percent
Bulk inertia reactance at 2f, 5 cm plasma: 1.92 ohm
```
